# Length scaling of channel and contact noise in two-dimensional transistors: a numerical check

```python
# Result under test: for a channel in series with noisy contacts,
#   S_I/I^2 = (K*rs^2*L/W^3 + S_Rc) / (rs*L/W + Rc)^2 ,
# so for long L the channel part falls as 1/L and the contact part as 1/L^2.
# L, W: channel length and width; rs: sheet resistance; Rc: both contacts;
# K: channel noise times area; S_Rc: contact resistance noise (one-sided).
# L_R = Rc*W/rs: length at which channel and contact resistances are equal.
# L_x = S_Rc*W^3/(K*rs^2): length at which the two noise parts are equal.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar, h = const.e, const.k, const.hbar, const.h
m0, eps0 = const.m_e, const.epsilon_0


def channel_slope(L, L_R):
    return (L_R - L) / (L + L_R)


def contact_slope(L, L_R):
    return -2 * L / (L + L_R)


def total_slope(L, L_R, L_x):
    return L / (L + L_x) - 2 * L / (L + L_R)


# ---- Kirchhoff network: unit channel bonds, contact bonds of resistance rc
def network(nx, ny, rc, var_ch, var_con):
    """Return R, channel noise, contact noise, and a local cross term."""
    n = (nx + 1) * ny
    source, drain = n, n + 1
    bonds, kinds = [], []
    for row in range(ny):
        bonds.append((source, row)); kinds.append(1)
        bonds.append((nx * ny + row, drain)); kinds.append(2)
        for col in range(nx):
            bonds.append((col * ny + row, (col + 1) * ny + row))
            kinds.append(3 if col == 0 else 0)
    for col in range(nx + 1):
        for row in range(ny - 1):
            bonds.append((col * ny + row, col * ny + row + 1))
            kinds.append(0)
    a, b = np.array(bonds).T
    kinds = np.array(kinds)
    resist = np.where((kinds == 1) | (kinds == 2), rc, 1.0)

    def current(r):
        g = 1 / r
        lap = np.zeros((n + 2, n + 2))
        np.add.at(lap, (a, a), g)
        np.add.at(lap, (b, b), g)
        np.add.at(lap, (a, b), -g)
        np.add.at(lap, (b, a), -g)
        v = np.linalg.solve(lap[:n, :n], -lap[:n, source])
        return lap[source, source] + lap[source, :n] @ v

    step = 1e-3
    sens = np.zeros(len(resist))
    for i in range(len(resist)):
        up, down = resist.copy(), resist.copy()
        up[i] *= np.exp(step)
        down[i] *= np.exp(-step)
        sens[i] = np.log(current(up) / current(down)) / (2 * step)
    is_con = (kinds == 1) | (kinds == 2)
    s_ch = var_ch * np.sum(sens[~is_con] ** 2)
    s_con = var_con * np.sum(sens[is_con] ** 2)
    cross = 2 * np.sqrt(var_ch * var_con) * np.sum(
        sens[kinds == 1] * sens[kinds == 3])
    return 1 / current(resist), s_ch, s_con, cross


rc_cell, v_ch, v_con = 4.0, 1.0, 5.0
cell_LR = 2 * rc_cell
cell_Lx = 2 * rc_cell**2 * v_con / v_ch
runs = {}
for nx, ny in [(7, 3), (8, 3), (9, 3), (20, 3), (38, 3), (42, 3),
               (80, 3), (12, 5)]:
    runs[nx, ny] = network(nx, ny, rc_cell, v_ch, v_con)
    R_net, ch_net, con_net, _ = runs[nx, ny]
    R_law = nx / ny + 2 * rc_cell / ny
    S_contact = 2 * rc_cell**2 * v_con / ny**3
    assert abs(R_net / R_law - 1) < 1e-8
    assert abs(ch_net / (v_ch * nx / ny**3 / R_law**2) - 1) < 1e-4
    assert abs(con_net / (S_contact / R_law**2) - 1) < 1e-4

# the channel part is largest where channel and contact resistance are equal
assert runs[8, 3][1] > max(runs[7, 3][1], runs[9, 3][1])
# local exponents from two network lengths
low, high = runs[38, 3], runs[42, 3]
L_mid, dlog = np.sqrt(38 * 42), np.log(42 / 38)
net_slope_ch = np.log(high[1] / low[1]) / dlog
net_slope_con = np.log(high[2] / low[2]) / dlog
net_slope_tot = np.log((high[1] + high[2]) / (low[1] + low[2])) / dlog
assert abs(net_slope_ch - channel_slope(L_mid, cell_LR)) < 1e-3
assert abs(net_slope_con - contact_slope(L_mid, cell_LR)) < 1e-3
assert abs(net_slope_tot - total_slope(L_mid, cell_LR, cell_Lx)) < 1e-3
# R^2 * noise is a straight line in length: two lengths give the intercept
y20, y80 = [runs[k, 3][0]**2 * (runs[k, 3][1] + runs[k, 3][2])
            for k in (20, 80)]
line_slope = (y80 - y20) / 60
line_intercept = y20 - 20 * line_slope
assert abs(line_intercept / (2 * rc_cell**2 * v_con / 27) - 1) < 1e-3
assert abs(line_slope / (v_ch / 27) - 1) < 1e-3
# correlation confined to the contact edge: covariance independent of length
cov20, cov80 = [runs[k, 3][0]**2 * runs[k, 3][3] for k in (20, 80)]
assert cov20 > 0 and abs(cov80 / cov20 - 1) < 1e-3

# ---- example inputs (SI inside; rough typical values)
T, freq, W = 300.0, 1.0, 2e-6
density, mobility = 5e16, 30e-4
trap_density = 5e25 / q            # per m^3 per joule
decay, tau0 = 0.1e-9, 1e-10
t_ox, eps_r, V_drain = 30e-9, 3.9, 0.1
contact_width_res = 5e3 * 1e-6     # ohm m, each contact
contact_rel_noise = 1e-5           # 1/Hz at 1 Hz, each contact
kT, omega = kB * T, 2 * np.pi * freq

# one trap: spectrum from its two-state master equation
p_occ, tau_test, omega_test = 0.3, 1.0, 1.7
rates = np.array([[-p_occ, 1 - p_occ], [p_occ, -(1 - p_occ)]]) / tau_test
dt, steps = 0.005, 8000
propagate = expm(rates * dt)
state, covariance = np.array([0.0, 1.0]), []
for _ in range(steps + 1):
    covariance.append(p_occ * (state[1] - p_occ))
    state = propagate @ state
times = dt * np.arange(steps + 1)
S_trap = 4 * simpson(np.array(covariance) * np.cos(omega_test * times),
                     x=times)
S_lorentz = (4 * p_occ * (1 - p_occ) * tau_test
             / (1 + (omega_test * tau_test)**2))
assert abs(S_trap / S_lorentz - 1) < 1e-5

# all traps: integrate over energy and depth (depth in units of decay)
x_mid = np.log(1 / (omega * tau0))


def depth_integral(power):
    def f(x):
        tau = tau0 * np.exp(x)
        return (1 / (1 / tau + omega**2 * tau))**power
    return quad(f, 0, x_mid)[0] + quad(f, x_mid, x_mid + 40)[0]


def energy_integral(power):
    def f(u):
        return (0.25 / np.cosh(u / 2)**2)**power
    return 2 * kT * quad(f, 0, 40)[0]


S_area = 4 * trap_density * decay * energy_integral(1) * depth_integral(1)
K_quad = S_area / density**2
K = kT * trap_density * decay / (freq * density**2)
assert abs(K_quad / K - 1) < 1e-5

# ---- device quantities
rs = 1 / (q * density * mobility)
R_one = contact_width_res / W
Rc = 2 * R_one
S_Rc = 2 * contact_rel_noise * R_one**2
L_R = Rc * W / rs
L_x = S_Rc * W**3 / (K * rs**2)


def parts(L):
    R = rs * L / W + Rc
    R_channel = rs * L / W
    return K / (W * L) * (R_channel / R)**2, S_Rc / R**2, R


def numeric_slope(L):
    e = 1e-4
    up, down = parts(L * np.exp(e)), parts(L * np.exp(-e))
    return np.log((up[0] + up[1]) / (down[0] + down[1])) / (2 * e)


equal_log = brentq(lambda u: np.log(parts(np.exp(u))[0]
                                    / parts(np.exp(u))[1]),
                   np.log(1e-8), np.log(1e-1))
assert abs(np.exp(equal_log) / L_x - 1) < 1e-6
L_steep = (np.sqrt(L_x * L_R) * (np.sqrt(2 * L_x) - np.sqrt(L_R))
           / (np.sqrt(L_x) - np.sqrt(2 * L_R)))
found = minimize_scalar(lambda u: numeric_slope(np.exp(u)),
                        bounds=(np.log(1e-7), np.log(1e-3)),
                        method="bounded", options={"xatol": 1e-7})
assert abs(np.exp(found.x) / L_steep - 1) < 1e-2
steepest = total_slope(L_steep, L_R, L_x)
assert abs(found.fun - steepest) < 1e-5
L_minus1 = L_x * L_R / (L_x - 2 * L_R)
root = brentq(lambda L: numeric_slope(L) + 1, 1e-8, L_steep)
assert abs(root / L_minus1 - 1) < 1e-5
# no stretch steeper than -1 if L_x is below twice L_R; there is one above
grid = np.logspace(-3, 5, 4000)
assert np.min(total_slope(grid, 1.0, 1.9)) > -1
assert np.min(total_slope(grid, 1.0, 2.2)) < -1
# long-device laws
far = 1e4 * L_x
assert abs(parts(far)[0] * W * far / K - 1) < 1e-3
assert abs(parts(far)[1] * (rs * far / W)**2 / S_Rc - 1) < 1e-3
assert abs(numeric_slope(far) + 1) < 1e-3

# small-fluctuation step: average the full V/R over a 1 Hz to 10 kHz band
L_short, L_long = 0.5e-6, 200e-6
ch_s, con_s, R_s = parts(L_short)
band = np.log(1e4)
nodes, weights = np.polynomial.hermite_e.hermegauss(20)
weights = weights / weights.sum()
dR1 = nodes[:, None] * np.sqrt(K * rs**2 * L_short / W**3 * band)
dR2 = nodes[None, :] * np.sqrt(S_Rc * band)
I_all = V_drain / (R_s + dR1 + dR2)
w2 = weights[:, None] * weights[None, :]
I_mean = np.sum(w2 * I_all)
var_full = np.sum(w2 * (I_all - I_mean)**2) / I_mean**2
var_linear = (ch_s + con_s) * band
nonlinear_error = var_full / var_linear - 1
assert abs(nonlinear_error) < 2e-4

# ---- neglected effects (estimates under simple assumptions)
# Device spread: every trap changes the resistance by the same amount;
# unequal amplitudes widen the spread.
# Carrier loss: all traps sit at the interface. For traps at the probed depth,
# the response of faster traps in between can lower K much further.
# Mobility: a trapped electron scatters like a charged centre at the interface,
# and mobility at fixed centre density does not depend on carrier density.
# Traps deeper in the oxide scatter far less.
traps_short = trap_density * kT * decay * W * L_short
spread_quad = np.sqrt(energy_integral(2) * depth_integral(2)
                      / (trap_density * decay * W * L_short)) / (
                          energy_integral(1) * depth_integral(1))
spread_law = 1 / np.sqrt(3 * np.pi**2 * traps_short)
assert abs(spread_quad / spread_law - 1) < 1e-4
mass, valleys = 0.5, 2
dos = valleys * mass * m0 / (np.pi * hbar**2)
eta = np.log(np.expm1(density / (dos * kT)))
C_q = q**2 * dos / (1 + np.exp(-eta))
C_ox = eps_r * eps0 / t_ox
probe_depth = decay * x_mid
C_trap = q**2 * trap_density * probe_depth
carrier_factor = C_q / (C_q + C_ox + C_trap)
charged_centres = 5e16
mobility_factor = (1 + density / charged_centres)**2
ch_l, con_l, R_l = parts(L_long)
thermal_long = 4 * kT * R_l / V_drain**2
thermal_short = 4 * kT * R_s / V_drain**2
overdrive = q * density / C_ox
field = overdrive / t_ox
barrier, m_ox = 3.0 * q, 0.4 * m0
exponent = 4 * np.sqrt(2 * m_ox) * barrier**1.5 / (3 * q * hbar * field)
prefactor = q**3 * m0 / (8 * np.pi * h * barrier * m_ox) * field**2
log_gate = (np.log(prefactor * W * L_long / (V_drain / R_l))
            - exponent) / np.log(10)
transfer_length = contact_width_res / rs
assert field < 1e9 and log_gate < -10

# ---- printed numbers
um = 1e6
print(f"temperature {T:.0f} K; frequency {freq:.0f} Hz")
print(f"width {W*um:.1f} um; drain voltage {V_drain:.2f} V")
print(f"carrier density {density*1e-4:.1e} cm^-2")
print(f"mobility {mobility*1e4:.0f} cm2/Vs")
print(f"trap density {trap_density*q*1e-6:.1e} cm^-3 eV^-1")
print(f"tunnelling decay length {decay*1e9:.2f} nm")
print(f"shortest trap time {tau0:.1e} s")
print(f"oxide thickness {t_ox*1e9:.0f} nm; permittivity {eps_r}")
print(f"each contact {contact_width_res*1e3:.1f} kohm um")
print(f"relative noise of each contact {contact_rel_noise:.1e} /Hz")
print(f"sheet resistance {rs/1e3:.2f} kohm per square")
print(f"both contacts Rc {Rc/1e3:.2f} kohm")
print(f"contact resistance noise S_Rc {S_Rc:.1f} ohm^2/Hz")
print(f"K formula {K*um**2:.3e} um^2/Hz")
print(f"K quadrature {K_quad*um**2:.3e} um^2/Hz")
print(f"L_R {L_R*um:.3f} um; L_x {L_x*um:.2f} um")
print(f"ratio L_x/L_R {L_x/L_R:.1f}")
print(f"total exponent passes -1 at L = {L_minus1*um:.3f} um")
print(f"steepest total exponent {steepest:.3f} at {L_steep*um:.2f} um")
print("L(um) R(kohm) channel(/Hz) contact(/Hz) total(/Hz)")
lengths = [0.5e-6, 2e-6, 10e-6, 50e-6, 200e-6]
for L in lengths:
    c1, c2, R = parts(L)
    print(f"{L*um:.1f} {R/1e3:.1f} {c1:.3e} {c2:.3e} {c1+c2:.3e}")
print("L(um) exponents: channel, contact, total")
for L in lengths:
    print(f"{L*um:.1f} {channel_slope(L, L_R):.3f} "
          f"{contact_slope(L, L_R):.3f} {total_slope(L, L_R, L_x):.3f}")
print(f"network exponents at {L_mid:.2f} cells, L_R {cell_LR:.0f} cells:")
print(f"  channel {net_slope_ch:.4f}, contact {net_slope_con:.4f}")
print("Neglected effects")
print(f"assumed charged centres {charged_centres*1e-4:.1e} cm^-2")
print(f"K multiplier if traps scatter like interface centres {mobility_factor:.2f}")
print(f"L_x with that multiplier {L_x/mobility_factor*um:.2f} um")
print(f"band mass {mass} m0; valleys {valleys}")
print(f"Fermi level minus band edge {eta*kT/q*1e3:.1f} meV")
print(f"trap depth probed {probe_depth*1e9:.2f} nm")
print(f"carriers lost per trapped electron, all traps at interface {carrier_factor:.3f}")
print(f"K multiplier from this {carrier_factor**2:.3f}")
print(f"thermal noise, L = 0.5 um: {thermal_short:.2e} /Hz")
print(f"thermal noise, L = 200 um: {thermal_long:.2e} /Hz")
print(f"thermal/total at 200 um {thermal_long/(ch_l+con_l):.3f}")
print(f"traps N_t kT decay W L at 0.5 um {traps_short:.0f}")
print(f"device spread of channel noise there, equal trap amplitudes {spread_law*100:.2f} %")
print(f"gate overdrive {overdrive:.2f} V")
print(f"drain/(2 overdrive) {V_drain/(2*overdrive)*100:.2f} %")
print(f"oxide field {field*1e-8:.2f} MV/cm")
print(f"tunnel barrier {barrier/q:.1f} eV; oxide mass {m_ox/m0:.1f} m0")
print(f"log10(gate/drain current), 200 um: {log_gate:.1f}")
print(f"contact transfer length {transfer_length*um:.3f} um")
print(f"nonlinear error of noise power {nonlinear_error:.1e}")
print("finished without a failed check")
```

Running it gives:

```
temperature 300 K; frequency 1 Hz
width 2.0 um; drain voltage 0.10 V
carrier density 5.0e+12 cm^-2
mobility 30 cm2/Vs
trap density 5.0e+19 cm^-3 eV^-1
tunnelling decay length 0.10 nm
shortest trap time 1.0e-10 s
oxide thickness 30 nm; permittivity 3.9
each contact 5.0 kohm um
relative noise of each contact 1.0e-05 /Hz
sheet resistance 41.61 kohm per square
both contacts Rc 5.00 kohm
contact resistance noise S_Rc 125.0 ohm^2/Hz
K formula 5.170e-08 um^2/Hz
K quadrature 5.170e-08 um^2/Hz
L_R 0.240 um; L_x 11.17 um
ratio L_x/L_R 46.5
total exponent passes -1 at L = 0.251 um
steepest total exponent -1.642 at 2.62 um
L(um) R(kohm) channel(/Hz) contact(/Hz) total(/Hz)
0.5 15.4 2.358e-08 5.269e-07 5.505e-07
2.0 46.6 1.030e-08 5.754e-08 6.784e-08
10.0 213.1 2.465e-09 2.754e-09 5.219e-09
50.0 1045.3 5.121e-10 1.144e-10 6.265e-10
200.0 4166.0 1.289e-10 7.202e-12 1.362e-10
L(um) exponents: channel, contact, total
0.5 -0.351 -1.351 -1.308
2.0 -0.785 -1.785 -1.634
10.0 -0.953 -1.953 -1.481
50.0 -0.990 -1.990 -1.173
200.0 -0.998 -1.998 -1.050
network exponents at 39.95 cells, L_R 8 cells:
  channel -0.6662, contact -1.6662
Neglected effects
assumed charged centres 5.0e+12 cm^-2
K multiplier if traps scatter like interface centres 4.00
L_x with that multiplier 2.79 um
band mass 0.5 m0; valleys 2
Fermi level minus band edge -13.7 meV
trap depth probed 2.12 nm
carriers lost per trapped electron, all traps at interface 0.932
K multiplier from this 0.868
thermal noise, L = 0.5 um: 2.55e-14 /Hz
thermal noise, L = 200 um: 6.90e-12 /Hz
thermal/total at 200 um 0.051
traps N_t kT decay W L at 0.5 um 129
device spread of channel noise there, equal trap amplitudes 1.62 %
gate overdrive 6.96 V
drain/(2 overdrive) 0.72 %
oxide field 2.32 MV/cm
tunnel barrier 3.0 eV; oxide mass 0.4 m0
log10(gate/drain current), 200 um: -33.0
contact transfer length 0.120 um
nonlinear error of noise power 3.0e-05
finished without a failed check
```
